# Self-energy poles and the error of the linearized $G_0W_0$ quasiparticle equation: verification in Python

```python
# Linearized vs graphical solution of the diagonal G0W0 quasiparticle equation (Hartree units)
#   f(w) = w - eps - Delta - Sigma(w) = 0, Sigma(w) = sum_k a_k/(w - w_k), Delta = Sigma_x - v_xc,
#   Z(w) = 1/(1 - Sigma'(w)),  E_lin = eps + Z(eps)*(Delta + Sigma(eps)).
# Two-pole model: d = eps - w1, Dp = Delta + a2/(eps-w2), B = 1 + a2/(eps-w2)^2, Zbg = 1/B.
# Claims: Z(eps) = Zbg d^2/(d^2 + a1 Zbg); E_lin - eps = d + Dp/a1 d^2 - B/a1 d^3 + ...;
#   E - E_lin = Z(eps)(E-eps)^2 sum_k a_k/((eps-w_k)^2 (E-w_k)) for every root E;
#   roots/weights = eigenvalues/squared first components of an arrowhead matrix;
#   with broadening 0 < eta < sqrt(a1 Zbg), the smallest positive Z is at |d| = sqrt(3) eta;
#   at smaller |d|, Z diverges and turns negative.
# Real companion: all-pole G0W0@PBE/6-31G for NaCl, pole form checked by quadrature.
import numpy as np, sympy as sp, mpmath as mp
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft
EV = physical_constants['Hartree energy in eV'][0]
mp.mp.dps = 30

def sigma(w, a, wp): return np.sum(a/(w - wp))
def zfac(w, a, wp): return 1/(1 - sigma(w + 1e-20j, a, wp).imag/1e-20)  # complex-step slope
def newton(w, eps, De, a, wp): return w - zfac(w, a, wp)*(w - eps - De - sigma(w, a, wp))
def e_lin(eps, De, a, wp): return eps + zfac(eps, a, wp)*(De + sigma(eps, a, wp))
def arrow(e0, a, wp):
    H = np.diag(np.r_[e0, wp]); H[0, 1:] = H[1:, 0] = np.sqrt(a)
    E, U = np.linalg.eigh(H)
    return E, U[0]**2
def graphical(e0, a, wp):
    s = np.sqrt(a.sum()) + 1
    edges = np.r_[min(e0, wp.min()) - s, np.sort(wp), max(e0, wp.max()) + s]
    return np.array([brentq(lambda w: w - e0 - sigma(w, a, wp), l + 1e-11, r - 1e-11, xtol=1e-14)
                     for l, r in zip(edges[:-1], edges[1:])])
def err_formula(E, eps, a, wp):
    return (E - eps)**2*np.sum(a/((eps - wp)**2*(E - wp)))/(1 + np.sum(a/(eps - wp)**2))
def check(eps, De, a, wp):
    E, wt = arrow(eps + De, a, wp); R = graphical(eps + De, a, wp)
    ZR = np.array([zfac(r, a, wp) for r in R])
    assert np.allclose(E, R, atol=1e-10) and np.allclose(wt, ZR, atol=1e-8)
    assert abs(ZR.sum() - 1) < 1e-8 and abs(ZR @ R - eps - De) < 1e-8
    for x in E:
        assert abs(x - e_lin(eps, De, a, wp) - err_formula(x, eps, a, wp)) < 1e-8
    return E, wt

rng = np.random.default_rng(1)
for _ in range(200):
    check(rng.uniform(-1, -.3), rng.uniform(-.4, .4), rng.uniform(1e-3, .1, 2),
          np.array([rng.uniform(-1.5, -.2), rng.uniform(.2, 1.5)]))

# symbolic small-d expansion from the definition (eps = 0, w1 = -d, w2 = D)
w, d_, De_ = sp.symbols('w d Delta', real=True); a1_, a2_, D_ = sp.symbols('a1 a2 D', positive=True)
S = a1_/(w + d_) + a2_/(w - D_)
corr = sp.cancel(sp.together(((De_ + S)/(1 - sp.diff(S, w))).subs(w, 0)))
expect = [0, 1, (De_ - a2_/D_)/a1_, -(1 + a2_/D_**2)/a1_]
for n in range(4):
    assert sp.simplify(sp.diff(corr, d_, n).subs(d_, 0)/sp.factorial(n) - expect[n]) == 0

eps, De, a1, a2, w2, eta = -0.5, -0.2, 0.01, 0.05, 0.5, 0.01
Dp = De + a2/(eps - w2); B = 1 + a2/(eps - w2)**2; Zbg = 1/B
def model(d, x=a1): return np.array([x, a2]), np.array([eps - d, w2])
print(f"1 Ha = {EV:.4f} eV")
print(f"model: eps={eps} Delta={De} w2={w2} eta={eta} Ha; a1={a1} a2={a2} Ha^2")
print(f"Dp={Dp:.4f} Ha  B={B:.4f}  Zbg={Zbg:.4f}  Dp^2={Dp**2:.4f}  8*a1*B={8*a1*B:.4f} Ha^2")
print("d/Ha  w1/Ha  Sig(eps)/Ha  Z(eps)  E_lin-eps/Ha  E_lin/Ha  E_main/Ha  Z_main")
res = {}
for d in [1.0, 0.24, 0.1, 0.05, 0.02, 0.005, -0.005, -0.02, -0.1]:
    a, wp = model(d); E, wt = check(eps, De, a, wp); m = wt.argmax()
    el, z = e_lin(eps, De, a, wp), zfac(eps, a, wp)
    assert abs(z - Zbg*d*d/(d*d + a1*Zbg)) < 1e-12
    assert abs(el - eps - (Dp*d*d + a1*d)/(B*d*d + a1)) < 1e-12
    res[d] = (E, wt, m, el, z)
    print(f"{d:+.3f} {eps-d:+.3f} {sigma(eps,a,wp):+.4f} {z:.4f} {el-eps:+.5f} {el:+.5f} {E[m]:+.5f} {wt[m]:.4f}")
for d in [1.0, 0.24, 0.02, -0.02]:
    E, wt, m, el, z = res[d]
    print(f"d={d:+.2f}: roots/Ha " + " ".join(f"{x:+.5f}" for x in E) + "  Z " + " ".join(f"{x:.4f}" for x in wt))
    print(f"   E_main-eps={E[m]-eps:+.5f} Ha  E_main-E_lin={E[m]-el:+.5f} Ha = {(E[m]-el)*EV:+.3f} eV")
E, wt, m, el, z = res[1.0]; assert abs(E[m] - el) < 0.01*abs(E[m] - eps)
E, wt, m, el, z = res[0.02]; assert z < 0.05 and wt[m] > 0.8 and el > eps > E[m]
E, wt, m, el, z = res[-0.02]; assert z < 0.05 and wt[m] > 0.8 and abs(el - eps) < 0.15*abs(E[m] - eps)
E, wt, m, el, z = res[0.24]; assert z > 0.8 and wt.max() < 0.6
# far poles: error quadratic in the size of the correction
a, wp = model(1.0); errs = []
for s in (-0.02, -0.01):
    Dx = s - sigma(eps, a, wp); E, wt = arrow(eps + Dx, a, wp)
    errs.append(E[wt.argmax()] - e_lin(eps, Dx, a, wp))
assert abs(errs[0]/errs[1] - 4) < 0.2
print(f"d=1: error ratio when Delta+Sig(eps) goes -0.02 -> -0.01 Ha: {errs[0]/errs[1]:.3f}")
# side of the pole, including a weak pole that can be jumped
for x in (a1, 1e-3):
    crossed = 0
    for d in np.linspace(-0.3, 1.0, 1300) + 1e-4:
        a, wp = model(d, x); same = (e_lin(eps, De, a, wp) - wp[0])*d > 0
        assert same == (2*x + Dp*d + B*d*d > 0); crossed += (not same)
    assert (crossed == 0) == (Dp**2 < 8*x*B)
    print(f"a1={x} Ha^2: scan points (of 1300) where the step crosses w1: {crossed}")
for d, idx in ((0.02, 1), (-0.02, 0)):
    a, wp = model(d); x = eps
    for _ in range(50): x = newton(x, eps, De, a, wp)
    assert abs(x - res[d][0][idx]) < 1e-10
    print(f"iterated Newton from eps, d={d:+.2f}: {x:+.5f} Ha, weight {zfac(x,a,wp):.4f}")
# weak poles
e0 = eps + De; E0 = 0.5*(e0 + w2) - np.sqrt(0.25*(e0 - w2)**2 + a2); Z0 = 1/(1 + a2/(E0 - w2)**2)
print(f"a1=0: E0={E0:+.5f} Ha Z0={Z0:.4f} E_lin-eps=Zbg*Dp={Zbg*Dp:+.5f} Ha")
for x in (1e-2, 1e-4, 1e-6):
    dh = brentq(lambda d: zfac(eps, *model(d, x)) - Zbg/2, 1e-6, 1, xtol=1e-14)
    assert abs(dh - np.sqrt(x*Zbg)) < 1e-10
    a, wp = model(dh, x); E, wt = arrow(e0, a, wp); sh = E[wt.argmax()] - E0
    c = e_lin(eps, De, a, wp) - eps
    assert abs(c - (Zbg*Dp + dh)/2) < 1e-8
    if x < 1e-3: assert abs(sh/(x*Z0/(E0 - wp[0])) - 1) < 0.01   # first order in a1
    print(f"a1={x:.0e}: d_half={dh:.5f}  E_lin-eps={c:+.5f}  E_main-E0={sh:+.2e} Ha")
# broadened near pole: numerical slope of the real part
def inv_z_eta(d):
    g = lambda t: mp.re(a1/(t - (eps - d) - 1j*mp.mpf(eta))) + a2/(t - w2)
    return float(1 - mp.diff(g, mp.mpf(eps)))
for d in (0.0, 0.005, 0.01, 0.02, 0.1):
    assert abs(inv_z_eta(d) - (B - a1*(eta**2 - d*d)/(d*d + eta**2)**2)) < 1e-8
    print(f"eta={eta}: d={d:.3f} Ha  Z_eta={1/inv_z_eta(d):+.4f}")
opt = minimize_scalar(lambda d: -inv_z_eta(d), bounds=(eta, 5*eta), method='bounded', options={'xatol': 1e-10})
assert abs(opt.x - np.sqrt(3)*eta) < 1e-6 and abs(-opt.fun - (B + a1/(8*eta**2))) < 1e-6
dstar = brentq(inv_z_eta, 0, eta, xtol=1e-14)
bq = 2*B*eta**2 + a1
assert abs(dstar**2 - (-bq + np.sqrt(bq*bq - 4*B*(B*eta**4 - a1*eta**2)))/(2*B)) < 1e-11
assert inv_z_eta(0.5*dstar) < 0
print(f"min positive Z_eta={-1/opt.fun:.4f} at d={opt.x:.5f} Ha; divergence at d*={dstar:.5f} Ha")

# NaCl, G0W0@PBE/6-31G, all poles, eta = 0
R = 4.5
mol = gto.M(atom=f"Na 0 0 0; Cl 0 0 {R}", unit='Bohr', basis='6-31g', symmetry=True, verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
assert mf.converged
C, e = mf.mo_coeff, mf.mo_energy; no = mol.nelectron//2; nmo = len(e); dm = mf.make_rdm1()
dmat = -0.5*mf.get_k(mol, dm) - (mf.get_veff(mol, dm) - mf.get_j(mol, dm))
Dx = np.einsum('mp,mn,np->p', C, np.asarray(dmat), C)
eri = np.einsum('ijkl,ip,jq,kr,ls->pqrs', mol.intor('int2e'), C, C, C[:, :no], C[:, no:], optimize=True)
Dg = (e[None, no:] - e[:no, None]).ravel(); nov = Dg.size
K = eri[:no, no:].reshape(nov, nov); sq = np.sqrt(Dg)
O2, T = np.linalg.eigh(np.diag(Dg**2) + 4*sq[:, None]*K*sq[None, :]); Om = np.sqrt(O2)
XpY = sq[:, None]*T/np.sqrt(Om)
mu = 0.5*(e[no-1] + e[no]); gap = e[no] - e[no-1]
print(f"NaCl R={R} bohr PBE/6-31G: HOMO={e[no-1]:.5f} LUMO={e[no]:.5f} lowest RPA Omega={Om[0]:.5f} Ha")
orbs = [(no-1, 'HOMO', 'Cl', 'p'), (no-4, 'Cl 3s', 'Cl', 's'), (no-5, 'Na 2p', 'Na', 'p')]
V = np.array([eri[p].reshape(nmo, nov) for p, *_ in orbs]); Vm = V.reshape(-1, nov)
step = 0.4; nus = np.exp(np.arange(-24, 12, step))
Wc = np.array([-np.sum(Vm.T*np.linalg.solve(np.diag((Dg**2 + v*v)/(4*Dg)) + K, Vm.T), axis=0)
               for v in nus]).reshape(len(nus), len(orbs), nmo)
Sov = mol.intor('int1e_ovlp'); labs = mol.ao_labels(fmt=False)
sgn = np.where(np.arange(nmo) < no, -1.0, 1.0)
for j, (p, name, at, l) in enumerate(orbs):
    mask = np.array([(t[1] == at and t[2][-1] == l) for t in labs])
    pop = np.sum((C[:, p]*(Sov @ C[:, p]))[mask]); assert pop > 0.8
    a = (2*(V[j] @ XpY)**2).ravel(); wp = (e[:, None] + sgn[:, None]*Om[None, :]).ravel()
    keep = a > 1e-12; a, wp = a[keep], wp[keep]; o = np.argsort(wp); a, wp = a[o], wp[o]
    grp = np.r_[0, np.cumsum(np.diff(wp) > 1e-9)]          # merge degenerate poles
    am = np.bincount(grp, a); wp = np.bincount(grp, a*wp)/am; a = am
    for z in (mu, mu + 0.25*gap):
        x = z - e
        quad = -step/np.pi*np.sum(nus[:, None]*Wc[:, j, :]*x/(x*x + nus[:, None]**2))
        assert abs(quad - sigma(z, a, wp)) < 1e-7
    E, wt = arrow(e[p] + Dx[p], a, wp); top = np.argsort(wt)[::-1][:2]
    el = e_lin(e[p], Dx[p], a, wp); Em = E[top[0]]
    k = np.searchsorted(wp, Em)
    r = brentq(lambda t: t - e[p] - Dx[p] - sigma(t, a, wp), (Em + wp[k-1])/2, (Em + wp[k])/2, xtol=1e-14)
    assert abs(r - Em) < 1e-9 and abs(zfac(r, a, wp) - wt[top[0]]) < 1e-6
    assert abs(Em - el - err_formula(Em, e[p], a, wp)) < 1e-8
    sl = a/(e[p] - wp)**2; b = sl.argmax()
    print(f"{name} (Mulliken {at} {l} {pop:.2f}, {len(a)} poles): eps={e[p]:.5f} Delta={Dx[p]:+.5f} Sig(eps)={sigma(e[p],a,wp):+.5f} Ha")
    print(f"   Z(eps)={zfac(e[p],a,wp):.4f} E_lin={el:.5f} Ha; roots {Em:.5f} (Z={wt[top[0]]:.4f}), {E[top[1]]:.5f} (Z={wt[top[1]]:.4f}) Ha")
    print(f"   E_main-eps={Em-e[p]:+.5f} Ha; E_main-E_lin={Em-el:+.5f} Ha = {(Em-el)*EV:+.3f} eV")
    print(f"   steepest pole: d={e[p]-wp[b]:+.5f} Ha a={a[b]:.2e} Ha^2 a/d^2={sl[b]:.4f} of -Sig'={sl.sum():.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
1 Ha = 27.2114 eV
model: eps=-0.5 Delta=-0.2 w2=0.5 eta=0.01 Ha; a1=0.01 a2=0.05 Ha^2
Dp=-0.2500 Ha  B=1.0500  Zbg=0.9524  Dp^2=0.0625  8*a1*B=0.0840 Ha^2
d/Ha  w1/Ha  Sig(eps)/Ha  Z(eps)  E_lin-eps/Ha  E_lin/Ha  E_main/Ha  Z_main
+1.000 -1.500 -0.0400 0.9434 -0.22642 -0.72642 -0.72777 0.9524
+0.240 -0.740 -0.0083 0.8173 -0.17026 -0.67026 -0.83868 0.4867
+0.100 -0.600 +0.0500 0.4878 -0.07317 -0.57317 -0.79107 0.7669
+0.050 -0.550 +0.1500 0.1980 -0.00990 -0.50990 -0.78209 0.8223
+0.020 -0.520 +0.4500 0.0384 +0.00960 -0.49040 -0.77790 0.8468
+0.005 -0.505 +1.9500 0.0025 +0.00436 -0.49564 -0.77607 0.8570
-0.005 -0.495 -2.0500 0.0025 -0.00561 -0.50561 -0.77494 0.8633
-0.020 -0.480 -0.5500 0.0384 -0.02879 -0.52879 -0.77335 0.8718
-0.100 -0.400 -0.1500 0.4878 -0.17073 -0.67073 -0.76674 0.9046
d=+1.00: roots/Ha -1.51269 -0.72777 +0.54047  Z 0.0159 0.9524 0.0317
   E_main-eps=-0.22777 Ha  E_main-E_lin=-0.00136 Ha = -0.037 eV
d=+0.24: roots/Ha -0.83868 -0.64188 +0.54056  Z 0.4867 0.4815 0.0318
   E_main-eps=-0.33868 Ha  E_main-E_lin=-0.16842 Ha = -4.583 eV
d=+0.02: roots/Ha -0.77790 -0.48271 +0.54061  Z 0.8468 0.1213 0.0319
   E_main-eps=-0.27790 Ha  E_main-E_lin=-0.28750 Ha = -7.823 eV
d=-0.02: roots/Ha -0.77335 -0.44727 +0.54062  Z 0.8718 0.0962 0.0319
   E_main-eps=-0.27335 Ha  E_main-E_lin=-0.24456 Ha = -6.655 eV
d=1: error ratio when Delta+Sig(eps) goes -0.02 -> -0.01 Ha: 3.946
a1=0.01 Ha^2: scan points (of 1300) where the step crosses w1: 0
a1=0.001 Ha^2: scan points (of 1300) where the step crosses w1: 222
iterated Newton from eps, d=+0.02: -0.48271 Ha, weight 0.1213
iterated Newton from eps, d=-0.02: -0.77335 Ha, weight 0.8718
a1=0: E0=-0.74031 Ha Z0=0.9685 E_lin-eps=Zbg*Dp=-0.23810 Ha
a1=1e-02: d_half=0.09759  E_lin-eps=-0.07025  E_main-E0=-5.03e-02 Ha
a1=1e-04: d_half=0.00976  E_lin-eps=-0.11417  E_main-E0=-4.19e-04 Ha
a1=1e-06: d_half=0.00098  E_lin-eps=-0.11856  E_main-E0=-4.05e-06 Ha
eta=0.01: d=0.000 Ha  Z_eta=-0.0101
eta=0.01: d=0.005 Ha  Z_eta=-0.0213
eta=0.01: d=0.010 Ha  Z_eta=+0.9524
eta=0.01: d=0.020 Ha  Z_eta=+0.0766
eta=0.01: d=0.100 Ha  Z_eta=+0.4949
min positive Z_eta=0.0738 at d=0.01732 Ha; divergence at d*=0.00980 Ha
NaCl R=4.5 bohr PBE/6-31G: HOMO=-0.18623 LUMO=-0.08995 lowest RPA Omega=0.10000 Ha
HOMO (Mulliken Cl p 0.97, 952 poles): eps=-0.18623 Delta=-0.17078 Sig(eps)=+0.06464 Ha
   Z(eps)=0.8135 E_lin=-0.27257 Ha; roots -0.26384 (Z=0.6112), -0.43019 (Z=0.1691) Ha
   E_main-eps=-0.07761 Ha; E_main-E_lin=+0.00873 Ha = +0.238 eV
   steepest pole: d=+0.20277 Ha a=4.55e-03 Ha^2 a/d^2=0.1108 of -Sig'=0.2293
Cl 3s (Mulliken Cl s 0.99, 1021 poles): eps=-0.61643 Delta=-0.33378 Sig(eps)=-0.26202 Ha
   Z(eps)=0.0051 E_lin=-0.61945 Ha; roots -0.72056 (Z=0.2022), -0.77148 (Z=0.1213) Ha
   E_main-eps=-0.10413 Ha; E_main-E_lin=-0.10111 Ha = -2.751 eV
   steepest pole: d=-0.00196 Ha a=7.52e-04 Ha^2 a/d^2=195.6345 of -Sig'=196.1176
Na 2p (Mulliken Na p 1.00, 1007 poles): eps=-1.09615 Delta=-0.47962 Sig(eps)=+0.08076 Ha
   Z(eps)=0.9015 E_lin=-1.45571 Ha; roots -1.55076 (Z=0.3547), -1.45617 (Z=0.2830) Ha
   E_main-eps=-0.45461 Ha; E_main-E_lin=-0.09505 Ha = -2.586 eV
   steepest pole: d=+1.30834 Ha a=5.34e-02 Ha^2 a/d^2=0.0312 of -Sig'=0.1093
ALL CHECKS PASSED
```
